THE THREE-PEAKED A → T BAND FOR t₂ COUPLING AND ITS KURTOSIS

In linear Jahn–Teller coupling, a vibration that lowers the symmetry of a molecule splits a degenerate electronic level in proportion to the displacement. In a transition from a non-degenerate state into such a level, the spread of nuclear positions in the initial state becomes a spread of transition energies, that is, a band.

1. Conventions and premises

Capital letters (A, E, T) label electronic states of degeneracy 1, 2 and 3. Lower-case letters (e, t₂) label vibrations of degeneracy 2 and 3. "T × t₂" means an electronic triplet coupled to a t₂ vibration.

The binding energy is the photon energy minus the kinetic energy of the emitted electron. U₀ is the vertical ionisation energy at the symmetric geometry, and ε is the binding energy minus U₀. The band I(ε) has unit area. Its moments and its kurtosis are

Mₙ = ∫ εⁿ I(ε) dε,   β = M₄/M₂².

M₁ will turn out to be zero, so these are moments about the centre of the band. In this convention a Gaussian has β = 3.

Premise 1. The molecule is tetrahedral. Its initial state is a Born–Oppenheimer product of a non-degenerate electronic state A₁ and harmonic vibrations, in thermal equilibrium at temperature Θ. Each t₂ mode j has a frequency ωⱼ and three dimensionless coordinates qⱼ₁, qⱼ₂, qⱼ₃, with conjugate momenta pⱼₙ and [qⱼₙ, pⱼₙ] = i. Measured from the zero-point level, the vibrational Hamiltonian is

H₀ = Σⱼ Σₙ (ħωⱼ/2)(pⱼₙ² + qⱼₙ² − 1).

Premise 2. The final state is a T₂ triplet, described by three real electronic states |1⟩, |2⟩, |3⟩ that do not change with the nuclear positions. Its Hamiltonian is U₀ + H₀ + V, where V is a real symmetric 3 × 3 matrix linear in the t₂ coordinates. Other electronic states, spin–orbit coupling and coupling to other modes are left out. Section 7 adds an e mode.

Premise 3 (Condon approximation). The transition amplitudes depend neither on the nuclear positions nor on the energy within the band. The signal is averaged over molecular orientations and summed over the directions of the electron.

Premise 4 (semiclassical approximation). The nuclei stand still during the transition, at positions drawn from the probability distribution of the initial state. Section 8 removes this premise.

2. The coupling matrix and the cubic equation

Take the three twofold axes of the tetrahedron as axes 1, 2 and 3. The states |n⟩ and the coordinates qⱼₙ both transform like the components of a vector along these axes. A half turn about one axis keeps that component and reverses the other two.

Under the half turns about axes 1, 2 and 3, the matrix element V₁₂ therefore takes the signs (−, −, +). Among the coordinates of a mode, qⱼ₃ is the one with this pattern, so V₁₂ is a linear combination of the qⱼ₃. In the same way V₂₃ goes with qⱼ₁ and V₁₃ with qⱼ₂. A diagonal element has the pattern (+, +, +), which no t₂ coordinate shares, so the diagonal is zero. A threefold rotation permutes the axes cyclically, which leaves one coupling constant κⱼ, an energy, for each mode. Define

x = Σⱼ κⱼqⱼ₁,   y = Σⱼ κⱼqⱼ₂,   z = Σⱼ κⱼqⱼ₃.

Written row by row, the matrix is

V = [ (0, z, y), (z, 0, x), (y, x, 0) ].   (1)

Expanding det(ε − V) along the first row gives ε(ε² − x²) − z(zε + xy) − y(zx + yε). The three eigenvalues ε₁, ε₂, ε₃ thus solve

ε³ − ρ²ε − 2xyz = 0,   ρ² = x² + y² + z².   (2)

As functions of the distortion they form three energy sheets. The harmonic potential is the same in the initial and final states and cancels in a transition at fixed positions. The eigenvalues are therefore the transition energies measured from U₀.

3. The band as an average over distortions

A harmonic coordinate in thermal equilibrium has a Gaussian distribution with mean zero and variance ½ coth(ħωⱼ/2k_BΘ), where k_B is Boltzmann's constant. A sum of independent Gaussian variables is Gaussian, and the variances add. Hence x, y and z are independent Gaussian variables with the common variance

σ² = Σⱼ (κⱼ²/2) coth(ħωⱼ/2k_BΘ).   (3)

Any number of t₂ modes thus enters through the single energy σ.

Next we need the strength of the transition to each sheet. Let dₙ be the amplitude for reaching |n⟩. An eigenstate with real, normalised components vₙ has the strength Σₙₗ vₙvₗ dₙdₗ*. After the averaging of premise 3, the matrix dₙdₗ* is unchanged by the symmetry operations of the tetrahedron. T₂ is an irreducible representation, so by Schur's lemma this matrix is a multiple of the unit matrix. Every eigenstate then has the same strength, and

I(ε) = (1/3) Σₖ ⟨δ(ε − εₖ)⟩,   (4)

where δ is Dirac's delta function and ⟨ ⟩ is the Gaussian average over x, y and z.

Reversing the signs of x, y and z turns V into −V and so reverses every eigenvalue. The reversed distortion is as probable as the original one. Therefore

I(−ε) = I(ε).

The band is symmetric about U₀, and its odd moments vanish.

4. Moments and kurtosis

By (4), Mₙ = (1/3)⟨Σₖ εₖⁿ⟩. These sums of powers follow from (2) without solving it. The coefficients of the cubic show that the roots add up to zero and that their products in pairs add up to −ρ². Squaring the first sum gives 0 = Σₖ εₖ² − 2ρ², so

Σₖ εₖ² = 2ρ².

Now multiply (2) by ε and add the result for the three roots:

Σₖ εₖ⁴ = ρ² Σₖ εₖ² + 2xyz Σₖ εₖ = 2ρ⁴.

A Gaussian variable has ⟨x²⟩ = σ² and ⟨x⁴⟩ = 3σ⁴. Hence ⟨ρ²⟩ = 3σ². The square of ρ² contains three terms like x⁴ and three like 2x²y², so ⟨ρ⁴⟩ = 9σ⁴ + 6σ⁴ = 15σ⁴. Inserting these averages,

M₂ = 2σ²,   M₄ = 10σ⁴,   β = 5/2.   (5)

The scale σ cancels in β. Under premises 1 to 4 the kurtosis is independent of the coupling strengths, the frequencies, the number of t₂ modes and the temperature.

5. The shape of the band

The distribution of (x, y, z) is spherically symmetric, so the size ρ of the distortion and its direction are independent. Multiplying the three Gaussians by the shell area 4πρ² gives the density of ρ:

P(ρ) = √(2/π) (ρ²/σ³) exp(−ρ²/2σ²).   (6)

Describe the direction by μ = z/ρ, uniform between −1 and 1, and by the azimuth φ, uniform over a full turn. With ε = ρu, equation (2) becomes

u³ − u = s,   s = 2xyz/ρ³ = μ(1 − μ²) sin 2φ.   (7)

The direction enters through the single number s.

Step 1: the roots. The function a − a³ rises from 0 to its maximum 2/(3√3) as a goes from 0 to 1/√3. By (7) this maximum is also the largest value of |s|. Each |s| can therefore be written as

|s| = a − a³,   0 ≤ a ≤ 1/√3.

For negative s the cubic factorises as (u − a)(u² + au + a² − 1) = 0. Its roots are a, b and −c, with

b = [√(4 − 3a²) − a]/2,   c = [√(4 − 3a²) + a]/2.   (8)

For positive s the roots are −a, −b and c. Over the range of a, b falls from 1 to 1/√3 and c rises from 1 to 2/√3. The root ±a is thus the middle sheet. On the coordinate planes a = 0, and the energies are 0 and ±ρ. On the body diagonals |x| = |y| = |z| we have a = b, and two sheets meet.

Step 2: the density g(s) of s. For uniform φ, a quantity L sin 2φ has the density 1/[π√(L² − s²)] where s² < L². Put L = μ(1 − μ²) and average over μ. Since L² is even in μ, the range from 0 to 1 suffices. The expression under the root factorises through the roots of step 1:

L² − s² = (μ³ − μ − s)(μ³ − μ + s) = (μ² − a²)(b² − μ²)(c² − μ²).

Within that range it is positive for a < μ < b, so

g = (1/π) ∫ dμ / √[(μ² − a²)(b² − μ²)(c² − μ²)],   μ from a to b.

Substitute μ² = a²b²/D, with D = b² − (b² − a²) sin²ψ and ψ running from 0 to π/2. Then

μ² − a² = a²(b² − a²) sin²ψ / D,
b² − μ² = b²(b² − a²) cos²ψ / D,
c² − μ² = b²(c² − a²)(1 − m sin²ψ) / D,
dμ = ab(b² − a²) sin ψ cos ψ dψ / D^(3/2),

where

m = c²(b² − a²) / [b²(c² − a²)].

The powers of D and the factor sin ψ cos ψ cancel. What remains is the complete elliptic integral K(m) = ∫ dψ/√(1 − m sin²ψ), taken from 0 to π/2:

g = K(m) / [πb√(c² − a²)].

Since d|s| = (1 − 3a²) da, the probability of finding a in the interval da, with a given sign of s, is W(a) da with

W(a) = (1 − 3a²) K(m) / [πb√(c² − a²)].   (9)

The two signs of s are equally probable, so W integrates to 1/2.

Step 3: the band. For a fixed direction, a root u gives the energy ρu. Its density is P(|ε|/|u|)/|u|, on the side of zero set by the sign of u. Between them, the two signs of s supply each of a, b and c once with a plus sign and once with a minus sign. Equation (4) becomes

I(ε) = (1/3) ∫ W(a) [ P(|ε|/a)/a + P(|ε|/b)/b + P(|ε|/c)/c ] da,   (10)

with a running from 0 to 1/√3. The first term is the middle sheet, and the other two together are the outer sheets. By (6), σI depends on ε and σ through the ratio ε/σ alone. Changing the coupling or the temperature stretches the band without changing its shape.

6. The three peaks

The centre. Let ε tend to zero. Since b and c are at least 1/√3, the terms of the outer sheets vanish as ε². In the middle term, change the variable from a to r = |ε|/(σa). That term becomes

[√(2/π)/(3σ)] ∫ W(|ε|/σr) r exp(−r²/2) dr,   r from √3|ε|/σ to ∞.

We therefore need W at small a. There b and c tend to 1, and (8) gives c² − b² = a√(4 − 3a²) ≈ 2a. It follows that

1 − m = a²(c² − b²) / [b²(c² − a²)] ≈ 2a³.

As m tends to 1, K(m) approaches ln[4/√(1 − m)], which here is (3/2) ln(2/a). Hence

W(a) ≈ [3/(2π)] ln(2/a).

The difference between the two sides is bounded over the whole range of a and tends to zero with a. By dominated convergence, its contribution to the integral vanishes as ε → 0. The logarithm becomes ln(2σ/|ε|) + ln r, and two integrals from 0 to ∞ remain:

∫ r exp(−r²/2) dr = 1,   ∫ r exp(−r²/2) ln r dr = (ln 2 − γ)/2.

Both follow on taking r²/2 as the variable; γ is Euler's constant. Collecting the factors,

I(ε) ≈ ln(Cσ/|ε|) / [π√(2π) σ],   C = 2√2 exp(−γ/2) = 2.119,   (11)

with a remainder that vanishes as ε → 0. The central peak is a logarithmic singularity, and it comes from the middle sheet. Its area is finite. Averaging (11) over a window from −Δ to Δ gives the mean height

[ln(Cσ/Δ) + 1] / [π√(2π) σ].   (12)

The sides. From (6), dP/dρ = (2/ρ − ρ/σ²)P. For ε > 0 the slope of (10) is therefore

dI/dε = (1/3) ∫ W(a) Σᵤ [2/ε − ε/(u²σ²)] P(ε/u)/u da,   (13)

where u takes the values a, b and c. Each term is positive below ε = √2 uσ and negative above it. Since u is at most 2/√3, the band falls steadily beyond ε = √(8/3) σ. Below that energy, numerical evaluation of (13) gives a zero at 0.645 σ, where the slope turns positive, and one at 1.28 σ, where it turns negative again. Equation (10) gives these heights:

ε/σ = 0.1:   σI = 0.379
ε/σ = 0.3:   σI = 0.228
ε/σ = 0.645:   σI = 0.169   (valley)
ε/σ = 1:   σI = 0.189
ε/σ = 1.28:   σI = 0.200   (side peak)
ε/σ = 2:   σI = 0.134
ε/σ = 3:   σI = 0.0262

The band is symmetric, so it has three peaks: the singular one at ε = 0 and two rounded ones at ε = ±1.28 σ. The side peaks are 1.18 times as high as the valleys. By (5), their separation is 1.80 times the root-mean-square width √M₂.

7. Kurtosis for other couplings

Keep premises 1, 3 and 4 and change the coupling. Let X and Y be the two coordinates of an e mode, multiplied by their coupling constant. As in section 3 they are independent Gaussian variables; call their common variance τ².

E × e. A doublet with the linear coupling matrix [ (X, Y), (Y, −X) ] has the energies ±√(X² + Y²), each with weight 1/2. Then

M₂ = ⟨X² + Y²⟩ = 2τ²,   M₄ = ⟨(X² + Y²)²⟩ = (3 + 2 + 3)τ⁴ = 8τ⁴,   β = 2.

T × e. The half turns of section 2 leave e coordinates unchanged, so these appear on the diagonal of V. A threefold rotation turns the pair (X, Y) through a third of a full turn, which gives the diagonal elements

−X/2 + (√3/2)Y,   −X/2 − (√3/2)Y,   X.

These are the eigenvalues. Each is Gaussian with variance τ², so the band is a single Gaussian:

M₂ = τ²,   M₄ = 3τ⁴,   β = 3.

The value 5/2 for T × t₂ lies midway between these two.

T coupled to both e and t₂. Add this diagonal to (1). The trace is still zero, so the characteristic equation is ε³ − ½Rε − det V = 0, where

R = Σₖ εₖ² = (3/2)(X² + Y²) + 2ρ².

The argument of section 4 now gives Σₖ εₖ⁴ = R²/2. The mean of R is 3τ² + 6σ². The square of a centred Gaussian variable of variance σ² has the variance 2σ⁴, so the variance of R is (9/4)(4τ⁴) + 4(6σ⁴) = 9τ⁴ + 24σ⁴. The mean of R² is the squared mean plus this variance. Therefore

M₂ = ⟨R⟩/3 = τ² + 2σ²,   M₄ = ⟨R²⟩/6 = 3τ⁴ + 6τ²σ² + 10σ⁴.

Let w = τ²/M₂ be the share of the e mode in the second moment. Substituting τ² = wM₂ and σ² = (1 − w)M₂/2,

β = 5/2 − 2w + (5/2)w² = 21/10 + (5/2)(w − 2/5)².   (14)

This returns 5/2 at w = 0 and 3 at w = 1, and it has a minimum of 21/10 at w = 2/5. It also equals 5/2 at w = 4/5. A kurtosis of 5/2 therefore does not by itself establish pure t₂ coupling.

8. The moments with moving nuclei

Return to pure t₂ coupling, set Θ = 0 and drop premise 4. Let |n,0⟩ be the electronic state |n⟩ times the vibrational ground state. By the golden rule and premise 3, the band consists of lines at the eigenvalues of H = H₀ + V. Each line is weighted by its squared overlap with |n,0⟩, averaged over n. Completeness of the eigenstates gives

Mₙ = (1/3) Σₗ ⟨l,0|Hⁿ|l,0⟩,   l = 1, 2, 3.

Write V = Σⱼ Vⱼ, with one term for each mode. Since H₀|l,0⟩ = 0, we have H|l,0⟩ = Σⱼ Vⱼ|l,0⟩. The state Vⱼ|l,0⟩ holds one quantum of mode j, so it is an eigenstate of H₀ with energy ħωⱼ. Its squared norm is κⱼ², because each column of (1) has two non-zero entries and each contributes κⱼ²/2. Applying H once more,

H²|l,0⟩ = Σⱼ ħωⱼVⱼ|l,0⟩ + V²|l,0⟩.

The first part holds one quantum and the second holds zero or two, so the two are orthogonal. The squared norm of the second part, averaged over l, is the Gaussian average (1/3)⟨Σₖ εₖ⁴⟩ = 10σ⁴ of section 4.

M₁ vanishes because H|l,0⟩ is orthogonal to |l,0⟩. M₂ is the squared norm of H|l,0⟩, M₃ is its overlap with H²|l,0⟩, and M₄ is the squared norm of H²|l,0⟩. Thus

M₂ = Σⱼ κⱼ² = 2σ²,
M₃ = Σⱼ ħωⱼκⱼ²,
β = 5/2 + Σⱼ (ħωⱼκⱼ)² / M₂².   (15)

Nuclear motion leaves the centre and the second moment as they were. It adds a positive skewness M₃/M₂^(3/2) and raises the kurtosis. If all κⱼ are multiplied by a factor λ at fixed frequencies, the skewness falls as 1/λ and β − 5/2 falls as 1/λ². Zero skewness and β = 5/2 are therefore the strong-coupling limits of the quantum results.

9. Illustration: a model of the first photoelectron band of methane

Take a model process-gas molecule of the methane type: tetrahedral, in its vibrational ground state, and ionised from an A₁ state into a T₂ state coupled to two t₂ modes. All its parameters are assumed, so the results belong to the model and are not data for methane:

Vertical ionisation energy: U₀ = 14 eV
First mode: ħω₁ = 0.15 eV, κ₁ = 0.6 eV
Second mode: ħω₂ = 0.4 eV, κ₂ = 0.4 eV

At Θ = 0 the hyperbolic cotangents in (3) equal 1, and σ = 0.510 eV. By (5), M₂ = 0.520 eV² and M₄ = 0.676 eV⁴, so that β = 5/2. The root-mean-square width is 0.721 eV.

The semiclassical band has its singular peak at 14 eV. The side peaks lie at 13.35 eV and 14.65 eV, with a height of 0.391 eV⁻¹. The valleys lie at 13.67 eV and 14.33 eV, with a height of 0.332 eV⁻¹. For a window of half-width Δ = 0.01 eV at the centre, (12) gives a mean height of 1.42 eV⁻¹, which is 3.6 times the height of a side peak.

With moving nuclei, (15) gives the same centre and width, a third moment of 0.118 eV³ and a skewness of 0.315. The kurtosis of the model band is then 2.62, which exceeds the semiclassical 5/2 by 5.0 percent.